# Exfoliation and Cleavage Energies of Layered Crystals, with a Graphite-like Model: a numerical check

```python
"""Exfoliation and cleavage energies of a layered crystal.

Result under test, for a crystal where peeling off a layer leaves an
equivalent surface: the cost of peeling one layer from a thick stack is
E_exf = E(1) - e_b, where E(N) is the relaxed energy of an N-layer stack and
e_b the energy per layer of the periodic crystal. Cleavage into two thick
halves costs E_cl = E_exf + sum over N >= 2 of (E_exf - peel(N)), where
peel(N) = E(N-1) + E(1) - E(N).
Main model: AB-stacked rigid honeycomb layers, Lennard-Jones atom pairs.
Energies: meV per atom of one layer, lengths: angstrom, E(1) = 0.
Chain models: one orbital and one electron per site, each site a 'layer',
with the hoppings held fixed instead of relaxed.
"""
import numpy as np
from scipy.constants import e as charge
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar

bond, well, length = 1.42, 3.0, 3.4
area_atom = 3 * np.sqrt(3) / 4 * bond**2
cutoff = 80.0


def continuum(z, radius=0.0):
    """Energy of an atom with a smeared layer outside an in-plane radius."""
    s = radius**2 + np.asarray(z, dtype=float)**2
    return 4 * np.pi * well / area_atom * (
        length**12 / (5 * s**5) - length**6 / (2 * s**2))


def continuum_slope(z):
    return 4 * np.pi * well / area_atom * (
        -2 * length**12 / z**11 + 2 * length**6 / z**5)


def in_plane_squares(shift):
    """Squared in-plane distances from both basis atoms to a shifted layer."""
    n = np.arange(-75, 76)
    i, j = np.meshgrid(n, n)
    x = np.sqrt(3) * bond * (i + j / 2)
    y = 1.5 * bond * j
    found = []
    for start in (0.0, bond):
        for end in (0.0, bond):
            r2 = x**2 + (y + end + shift - start)**2
            found.append(r2[r2 < cutoff**2])
    return np.concatenate(found)


squares_ab = in_plane_squares(bond)
squares_aa = in_plane_squares(0.0)


def lattice_sum(z, squares):
    q = length**6 / (squares + z**2)**3
    return 0.5 * np.sum(4 * well * (q**2 - q)) + float(continuum(z, cutoff))


# Periodic crystal, from lattice sums for the first two neighbour layers
far = np.arange(3, 4001)


def bulk_energy(d):
    return (lattice_sum(d, squares_ab) + lattice_sum(2 * d, squares_aa)
            + np.sum(continuum(far * d)))


fit = minimize_scalar(bulk_energy, bounds=(3.0, 3.8), method="bounded",
                      options={"xatol": 1e-9})
spacing, e_bulk = fit.x, fit.fun
exfoliation = -e_bulk
smear_error = abs(lattice_sum(2 * spacing, squares_aa)
                  - float(continuum(2 * spacing)))
assert smear_error < 1e-4

# Finite stacks, all spacings relaxed
grid = np.linspace(3.0, 4.0, 101)
near = CubicSpline(grid, [lattice_sum(z, squares_ab) for z in grid])
near_slope = near.derivative()


def stack_energy(gaps):
    """Energy and gradient with respect to the interlayer gaps."""
    gaps = np.asarray(gaps, dtype=float)
    if gaps.size == 0:
        return 0.0, gaps
    z = np.concatenate(([0.0], np.cumsum(gaps)))
    low, high = np.triu_indices(len(z), 2)
    dist = z[high] - z[low]
    energy = np.sum(near(gaps)) + np.sum(continuum(dist))
    slope = continuum_slope(dist)
    force = (np.bincount(high, slope, len(z))
             - np.bincount(low, slope, len(z)))
    gradient = near_slope(gaps) + np.cumsum(force[::-1])[::-1][1:]
    return energy, gradient


largest = 40
E = np.zeros(largest + 1)
relaxed_gaps = {1: np.array([])}
for N in range(2, largest + 1):
    res = minimize(stack_energy, np.full(N - 1, spacing), jac=True,
                   method="L-BFGS-B", bounds=[(3.0, 4.0)] * (N - 1),
                   options={"ftol": 1e-15, "gtol": 1e-7, "maxiter": 500})
    E[N], gradient = stack_energy(res.x)
    assert np.max(np.abs(gradient)) < 1e-2
    relaxed_gaps[N] = res.x
peel = np.zeros(largest + 1)
peel[2:] = E[1:-1] + E[1] - E[2:]

for M in range(1, largest):
    for N in range(1, largest + 1 - M):
        assert E[M + N] <= E[M] + E[N]

# Peeling limit and the rate at which it is reached
layers = np.arange(1, 4001)
pair_binding = -continuum(layers * spacing)
pair_binding[0] = -lattice_sum(spacing, squares_ab)
pair_binding[1] = -lattice_sum(2 * spacing, squares_aa)
missing = {N: np.sum(pair_binding[N - 1:]) for N in (10, 20, 40)}
assert abs(peel[40] - exfoliation) < 2e-3
assert abs((exfoliation - peel[20]) / missing[20] - 1) < 0.05

# Surface relaxation cancels only if both surfaces are treated alike
frozen_peel = (stack_energy(np.full(38, spacing))[0]
               - stack_energy(np.full(39, spacing))[0])
assert abs(frozen_peel + missing[40] - exfoliation) < 1e-3
unrelaxed_rest = stack_energy(relaxed_gaps[40][:-1])[0] - E[40]
assert unrelaxed_rest > peel[40] + 0.01

# Cleavage: split stacks and extrapolate, against the telescoped sum
split = {N: 2 * E[N] - E[2 * N] for N in (10, 20)}
cleavage = (4 * split[20] - split[10]) / 3
tail = np.sum((layers[40:] - 40) * pair_binding[40:])
series = exfoliation + np.sum(exfoliation - peel[2:]) + tail
assert abs(cleavage - series) < 0.02
frozen_cleavage = np.sum(layers * pair_binding)
assert frozen_cleavage > cleavage + 0.01
assert cleavage > exfoliation + 1.0

# In-plane relaxation: spring per atom, binding proportional to density
spring = 5000.0


def strained_minimum(count, binding_energy):
    return minimize_scalar(
        lambda s: count * spring * s**2 / 2 + binding_energy / (1 + s)**2,
        bounds=(-0.1, 0.1), method="bounded", options={"xatol": 1e-10})


bulk_strained = strained_minimum(1, e_bulk)
exf_strained = -bulk_strained.fun
slab_peel = (strained_minimum(39, E[39]).fun
             - strained_minimum(40, E[40]).fun)
held_layer = spring * bulk_strained.x**2 / 2 - bulk_strained.fun
assert abs(slab_peel - exf_strained) < 5e-3
assert held_layer > exf_strained + 0.5
elastic_gain = []
for N in (20, 40):
    at_bulk = (N * spring * bulk_strained.x**2 / 2
               + E[N] / (1 + bulk_strained.x)**2)
    elastic_gain.append(at_bulk - strained_minimum(N, E[N]).fun)
assert abs(elastic_gain[0] / elastic_gain[1] - 2) < 0.1


# Chains: a non-additive case, and a repeat unit of two sites
def chain_energy(N, t_odd, t_even):
    hops = np.where(np.arange(N - 1) % 2 == 0, -t_odd, -t_even)
    levels = eigh_tridiagonal(np.zeros(N), hops, eigvals_only=True)
    return 2 * np.sum(levels[:N // 2]) + (N % 2) * levels[N // 2]


chain_peel = chain_energy(1999, 1, 1) - chain_energy(2000, 1, 1)
chain_split = 2 * chain_energy(1000, 1, 1) - chain_energy(2000, 1, 1)
assert abs(chain_peel - 4 / np.pi) < 2e-3
assert abs(chain_split - (2 - 4 / np.pi)) < 2e-3
weak = 0.6
first = chain_energy(399, 1, weak) - chain_energy(400, 1, weak)
second = chain_energy(398, 1, weak) - chain_energy(399, 1, weak)
cell = -2 * quad(lambda k: abs(1 + weak * np.exp(1j * k)), 0, np.pi,
                 epsabs=1e-11)[0] / np.pi
assert abs(first + second + cell) < 1e-7
assert abs(first - second) > 0.1

to_joule = 1e-3 * charge / (area_atom * 1e-20)
print(f"bond length                        {bond:.2f} angstrom")
print(f"Lennard-Jones well depth           {well:.1f} meV")
print(f"Lennard-Jones length               {length:.1f} angstrom")
print(f"area per atom of a layer           {area_atom:.4f} angstrom^2")
print(f"bulk layer spacing                 {spacing:.4f} angstrom")
print(f"outermost gap, 40 layers           {relaxed_gaps[40][-1]:.4f} angstrom")
print(f"continuum error at two spacings    {smear_error:.1e} meV/atom")
print("Energies in meV per atom of one layer:")
for k in (1, 2, 3, 4):
    print(f"pair binding, {k} spacing(s) apart   {pair_binding[k-1]:.3f}")
for N in (2, 3, 5, 10, 20, 40):
    print(f"peel energy from {N:2d} layers         {peel[N]:.4f}")
print(f"bulk energy per layer, E(1)=0      {e_bulk:.4f}")
print(f"exfoliation energy E(1)-e_b        {exfoliation:.4f}")
print(f"shortfall of peel at 20 layers     {exfoliation-peel[20]:.5f}")
print(f"attraction of missing layers, 20   {missing[20]:.5f}")
print(f"peel from 40, rest not relaxed     {unrelaxed_rest:.4f}")
print(f"split 20 into 10+10                {split[10]:.4f}")
print(f"split 40 into 20+20                {split[20]:.4f}")
print(f"cleavage energy, extrapolated      {cleavage:.3f}")
print(f"cleavage energy, telescoped sum    {series:.3f}")
print(f"cleavage energy, frozen spacings   {frozen_cleavage:.3f}")
print(f"cleavage minus exfoliation         {cleavage-exfoliation:.3f}")
print(f"cleavage / exfoliation             {cleavage/exfoliation:.4f}")
print(f"exfoliation energy                 {exfoliation*to_joule:.4f} J/m^2")
print(f"cleavage energy                    {cleavage*to_joule:.4f} J/m^2")
print("Soft in-plane spring, meV per atom:")
print(f"spring constant                    {spring:.0f}")
print(f"bulk in-plane strain               {bulk_strained.x:.5f} (no unit)")
print(f"exfoliation, layer relaxed         {exf_strained:.3f}")
print(f"peel from free 40-layer slab       {slab_peel:.3f}")
print(f"layer held at bulk lattice         {held_layer:.3f}")
print(f"slab elastic gain, 20 layers       {elastic_gain[0]:.4f}")
print(f"slab elastic gain, 40 layers       {elastic_gain[1]:.4f}")
print("Chains, in units of the (strong) hopping t:")
print(f"uniform chain, peel, 2000 sites    {chain_peel:.4f}")
print(f"uniform chain, limit 4/pi          {4/np.pi:.4f}")
print(f"uniform chain, split 1000+1000     {chain_split:.4f}")
print(f"uniform chain, limit 2-4/pi        {2-4/np.pi:.4f}")
print(f"dimerized chain, weak hopping      {weak:.1f}")
print(f"dimerized chain, first peel        {first:.4f}")
print(f"dimerized chain, second peel       {second:.4f}")
print(f"dimerized chain, minus cell energy {-cell:.4f}")
print("no test failed")
```

Printed output:

```
bond length                        1.42 angstrom
Lennard-Jones well depth           3.0 meV
Lennard-Jones length               3.4 angstrom
area per atom of a layer           2.6194 angstrom^2
bulk layer spacing                 3.3468 angstrom
outermost gap, 40 layers           3.3706 angstrom
continuum error at two spacings    1.5e-06 meV/atom
Energies in meV per atom of one layer:
pair binding, 1 spacing(s) apart   50.022
pair binding, 2 spacing(s) apart   5.500
pair binding, 3 spacing(s) apart   1.093
pair binding, 4 spacing(s) apart   0.346
peel energy from  2 layers         50.2073
peel energy from  3 layers         55.4799
peel energy from  5 layers         56.9557
peel energy from 10 layers         57.2436
peel energy from 20 layers         57.2741
peel energy from 40 layers         57.2776
bulk energy per layer, E(1)=0      -57.2780
exfoliation energy E(1)-e_b        57.2780
shortfall of peel at 20 layers     0.00398
attraction of missing layers, 20   0.00398
peel from 40, rest not relaxed     57.3142
split 20 into 10+10                67.4744
split 40 into 20+20                67.6675
cleavage energy, extrapolated      67.732
cleavage energy, telescoped sum    67.732
cleavage energy, frozen spacings   67.848
cleavage minus exfoliation         10.454
cleavage / exfoliation             1.1825
exfoliation energy                 0.3503 J/m^2
cleavage energy                    0.4143 J/m^2
Soft in-plane spring, meV per atom:
spring constant                    5000
bulk in-plane strain               -0.02470 (no unit)
exfoliation, layer relaxed         58.691
peel from free 40-layer slab       58.689
layer held at bulk lattice         60.215
slab elastic gain, 20 layers       0.1147
slab elastic gain, 40 layers       0.0575
Chains, in units of the (strong) hopping t:
uniform chain, peel, 2000 sites    1.2740
uniform chain, limit 4/pi          1.2732
uniform chain, split 1000+1000     0.7260
uniform chain, limit 2-4/pi        0.7268
dimerized chain, weak hopping      0.6
dimerized chain, first peel        1.8056
dimerized chain, second peel       0.3789
dimerized chain, minus cell energy 2.1845
no test failed
```
